\section*{Why a fixed-time oxide Arrhenius plot misses the reaction barrier}

\section*{Question}

I am modelling dry oxidation of silicon in the range of a few nanometres. The growth rate in my model falls exponentially with the oxide thickness $x$,
\begin{equation}
\frac{dx}{dt}=A\,e^{-x/L},\qquad A=A_0\,e^{-E/k_BT},
\label{eq:law}
\end{equation}
with a barrier $E=2.0$ eV, a decay length $L=2$ nm at all temperatures, and $A=8$ nm/min at 1200 K. Growth starts from a bare surface.

To see what an experiment would give, I computed the thickness after one minute at four temperatures and plotted $\ln x$ against $1/k_BT$:

\begin{center}
\begin{tabular}{ccc}
$T$ (K) & $1/k_BT$ (1/eV) & $x$ (nm)\\
1100 & 10.550 & 1.049\\
1150 & 10.091 & 2.005\\
1200 & 9.670 & 3.219\\
1250 & 9.284 & 4.538
\end{tabular}
\end{center}

The points lie close to a straight line, with a squared correlation of 0.990, but its slope gives 1.16 eV. The time is the same for every sample, so I expected thickness to be proportional to rate and the slope to return the 2.0 eV that I put in. Where did the rest of the barrier go, and how could I recover it from thickness data?

\section*{Answer}

The step that fails is ``thickness is proportional to rate''. It would hold if each sample grew at a constant rate, for then $x=At$. In your model the rate drops as the film thickens. After one minute a hotter sample has a thicker film and has been slowed more than a cooler one. The plot compares samples at equal times but at unequal thicknesses, and part of the temperature dependence of $A$ is cancelled by the unequal slowing.

\subsection*{The slope at fixed time}

Write $\beta=1/k_BT$. Temperature and oxidant pressure are constant during each run, and $A_0$, $E$ and $L$ do not depend on temperature. Separating the variables in \eqref{eq:law} and integrating from $x=0$ at $t=0$ gives
\begin{equation}
\int_0^x e^{x'/L}\,dx'=At
\quad\Rightarrow\quad
L\left(e^{x/L}-1\right)=At,
\label{eq:int}
\end{equation}
and therefore
\begin{equation}
x=L\ln\!\left(1+\frac{At}{L}\right).
\label{eq:log}
\end{equation}

The apparent barrier is minus the local slope of your plot. Since $\beta$ enters through $A$ alone, the chain rule gives
\begin{equation}
E_{\rm app}\equiv-\left(\frac{\partial\ln x}{\partial\beta}\right)_t
=-\frac{d\ln A}{d\beta}\left(\frac{\partial\ln x}{\partial\ln A}\right)_t
=E\,\frac{A}{x}\left(\frac{\partial x}{\partial A}\right)_t .
\end{equation}
The last step uses $\ln A=\ln A_0-\beta E$. From \eqref{eq:log},
\begin{equation}
A\left(\frac{\partial x}{\partial A}\right)_t
=A\,L\,\frac{t/L}{1+At/L}=At\,e^{-x/L},
\end{equation}
because $1+At/L=e^{x/L}$. Replacing $At$ by the left side of \eqref{eq:int},
\begin{equation}
At\,e^{-x/L}=L\left(e^{x/L}-1\right)e^{-x/L}=L\left(1-e^{-x/L}\right),
\end{equation}
so that
\begin{equation}
\boxed{E_{\rm app}=E\,g,\qquad g=\frac{L}{x}\left(1-e^{-x/L}\right).}
\label{eq:main}
\end{equation}

For your film at 1200 K, $At/L=8\times1/2=4$. Hence $x=2\ln5=3.219$ nm and $e^{-x/L}=1/5$, and
\begin{equation}
g=\frac{2}{3.219}\times0.8=0.497,\qquad E_{\rm app}=0.497\times2.0=0.99\ \text{eV}.
\end{equation}
Half of the barrier is missing at this point of the plot.

The factor has a simple reading. Since $At\,e^{-x/L}=t\,dx/dt$,
\begin{equation}
g=\frac{dx/dt}{x/t},
\label{eq:ratio}
\end{equation}
the growth rate at the end of the run divided by the mean rate over the run. In a self-limiting process the final rate is below the mean, so $g<1$.

\subsection*{Thin and thick films}

With $z=x/L$, the factor can be written as an average,
\begin{equation}
g=\frac{1-e^{-z}}{z}=\int_0^1 e^{-sz}\,ds .
\end{equation}
For $s>0$ the integrand is below one and decreases as $z$ grows. So $g<1$ for every $z>0$, and $g$ falls steadily with thickness.

For $z\ll1$, expanding the exponential gives
\begin{equation}
g=1-\frac{x}{2L}+O\!\left(\frac{x^2}{L^2}\right),
\end{equation}
and the plot approaches the true barrier. This limit is of little practical use here. To bring $g$ up to 0.95 you would need $x\approx0.1L=0.2$ nm. The cube root of the volume per SiO$_2$ formula unit, taken from a rough density of the amorphous oxide, is 0.36 nm. Such a film would be thinner than one layer, and a rate law for a continuous thickness has no clear meaning there. Your 1100 K film, at $1.049/0.357=2.9$ layers, is already a crude case for a continuum law.

For $z\gg1$ the exponential in \eqref{eq:main} drops out and
\begin{equation}
E_{\rm app}\simeq E\,\frac{L}{x}.
\end{equation}
The thickness then depends only logarithmically on $A$, so a large change of rate makes a small fractional change of thickness.

\subsection*{Why the plot still looks straight}

The local values at your four temperatures are

\begin{center}
\begin{tabular}{ccc}
$T$ (K) & $g$ & $E_{\rm app}$ (eV)\\
1100 & 0.778 & 1.56\\
1150 & 0.631 & 1.26\\
1200 & 0.497 & 0.99\\
1250 & 0.395 & 0.79
\end{tabular}
\end{center}

The local slope changes by a factor of two across the plot, yet a straight line has a squared correlation of 0.990. That number says that most of the variation of $\ln x$ follows a line. It does not show that the slope is constant, still less that it is a barrier.

The fitted 1.16 eV is a weighted average of local slopes. Between two points $i$ and $j$, the chord slope
\begin{equation}
s_{ij}=-\frac{\ln x_i-\ln x_j}{\beta_i-\beta_j}
\end{equation}
is the mean of $E_{\rm app}$ over the interval, since it is the integral of the derivative divided by the length. For $N$ points, multiplying out the sums shows that
\begin{equation}
\sum_i(\beta_i-\bar\beta)(\ln x_i-\overline{\ln x})
=\frac1N\sum_{i<j}(\beta_i-\beta_j)(\ln x_i-\ln x_j),
\end{equation}
and the same identity holds with $\ln x$ replaced by $\beta$. The least-squares result is minus the ratio of the two sums,
\begin{equation}
E_{\rm fit}=\frac{\sum_{i<j}(\beta_i-\beta_j)^2\,s_{ij}}{\sum_{i<j}(\beta_i-\beta_j)^2}.
\end{equation}
It therefore lies between the smallest and largest local values, 0.79 and 1.56 eV. It depends on the chosen temperatures and on the growth time, which a property of the reaction should not do.

The error matters when the slope is used to extrapolate. Start from the correct initial rate, 8 nm/min at 1200 K, and go down to 1000 K, where $\beta=11.605$ eV$^{-1}$. With $E=2.0$ eV the initial rate is 0.167 nm/min. With 1.159 eV in its place it comes out as 0.851 nm/min, too large by the factor
\begin{equation}
e^{(2.0-1.159)(11.605-9.670)}\approx5.1 .
\end{equation}

\subsection*{Plotting the final rate does not help}

You might differentiate the thickness data and plot the growth rate $R=Ae^{-x/L}$ at the end of the minute. Its slope is
\begin{align}
-\left(\frac{\partial\ln R}{\partial\beta}\right)_t
&=E+\frac1L\left(\frac{\partial x}{\partial\beta}\right)_t
=E-\frac{x}{L}E_{\rm app}\nonumber\\
&=E-E\left(1-e^{-x/L}\right)=E\,e^{-x/L}.
\end{align}
At 1200 K this is $2.0/5=0.40$ eV, which is worse than the thickness plot. The final rate carries the whole effect of the unequal slowing, while the thickness also remembers the early growth. Rates taken at the same \emph{thickness} are different: there $e^{-x/L}$ is a common factor, and the slope is $E$.

\subsection*{The same factor without knowing the growth law}

In \eqref{eq:log} the rate constant and the time enter only as the product $At$. This is true of any separable law
\begin{equation}
\frac{dx}{dt}=A(T)\,f(x)
\quad\Rightarrow\quad
\int_{x_0}^{x}\frac{dx'}{f(x')}=At,
\label{eq:sep}
\end{equation}
if $f$ and the starting thickness $x_0$ are the same at all temperatures. Changing $\ln A$ at fixed $t$ then has the same effect as changing $\ln t$ at fixed $A$:
\begin{equation}
E_{\rm app}=nE,\qquad
n\equiv\left(\frac{\partial\ln x}{\partial\ln t}\right)_T .
\label{eq:n}
\end{equation}
Here $n$ is the local growth exponent. It equals $t(dx/dt)/x$, the ratio in \eqref{eq:ratio}, so for your law $n=g$.

Parabolic growth is a second case. For $f=h/x$ and $x_0=0$, \eqref{eq:sep} gives $x^2=2hAt$. Then $n=1/2$, and the fixed-time plot returns $E/2$. The law $f=1/(1+x/h)$ shows how this limit is approached. Integration gives $x+x^2/2h=At$, so
\begin{equation}
n=\frac{t}{x}\,\frac{A}{1+x/h}=\frac{1+x/2h}{1+x/h}
=\frac12+\frac{1}{2(1+x/h)} .
\end{equation}
Solving the quadratic gives $1+x/h=\sqrt{1+2At/h}$. With $At=8$ nm and $h=0.001$ nm, a value chosen to be close to the limit and not to describe silicon, the root is 126.5. Then $n=0.504$ and $E_{\rm app}=1.008$ eV, in agreement with direct integration of that law.

\subsection*{How to recover the barrier}

\textbf{Time to a fixed thickness.} Measure thickness against time at each temperature and read off the time $t_X$ at which a chosen thickness $X$ is reached. By \eqref{eq:sep}, $t_X$ is a temperature-independent integral divided by $A$, so
\begin{equation}
\ln t_X=\beta E+\text{const}.
\end{equation}
You need not know $f$. In your model, $X=3$ nm is reached after 5.050, 2.018, 0.870 and 0.402 min in order of rising temperature. The first and last give
\begin{equation}
E=\frac{\ln(5.050/0.402)}{10.550-9.284}=2.00\ \text{eV},
\end{equation}
and a fit to all four gives the same value.

\textbf{Dividing by the growth exponent.} If you have a temperature series at one time, add two more times at a central temperature. At 1200 K your model gives 2.870 nm after 0.80 min and 3.584 nm after 1.25 min. With the unrounded thicknesses,
\begin{equation}
n\approx\frac{\ln(3.584/2.870)}{\ln(1.25/0.80)}\approx0.497 .
\end{equation}
The slope of $\ln x$ between 1150 and 1250 K is
\begin{equation}
\frac{\ln(4.538/2.005)}{10.091-9.284}=1.012\ \text{eV},
\end{equation}
and the quotient is 2.03 eV. The excess of 0.03 eV, or 1.7\% of $E$, comes from the finite temperature interval, whereas \eqref{eq:n} relates derivatives at one point. The midpoint of the chord in $\beta$ lies at about 1198 K, not at the 1200 K where $n$ was taken, and this gives about 0.02 eV; a chord of the same width centred on 1200 K in $\beta$ gives 2.015 eV, and what remains is the curvature of the plot over the interval. The finite interval in time changes the quotient by only about 0.001 eV.

\textbf{Linearizing a known law.} If you trust \eqref{eq:law} and know $L$, equation \eqref{eq:int} gives
\begin{equation}
\ln\left(e^{x/L}-1\right)=\ln A+\ln(t/L),
\end{equation}
whose slope against $\beta$ at fixed time is $-E$. Applied to your four thicknesses, this also returns 2.00 eV. The result depends on the value used for $L$: with 1.8 or 2.2 nm in place of 2 nm, the same fit gives 2.11 or 1.91 eV.

\subsection*{When the assumptions change}

\textbf{An initial oxide.} Starting from $x_0$, the integral becomes $L(e^{x/L}-e^{x_0/L})=At$. The derivative is again $\partial\ln x/\partial\ln A=At\,e^{-x/L}/x$, so
\begin{equation}
E_{\rm app}=E\,\frac{L}{x}\left(1-e^{-(x-x_0)/L}\right).
\end{equation}
With $x_0=0.5$ nm the 1200 K film is 3.329 nm thick and $E_{\rm app}=0.91$ eV instead of 0.99 eV. The first two cures still work if $x_0$ is the same for all samples.

\textbf{A decay length that varies with temperature.} Define $E_L=-d\ln L/d\beta$, which is positive if $L$ grows on heating. Equation \eqref{eq:log} has the form $x=L\,\Phi(u)$ with $u=At/L$, and $d\ln\Phi/d\ln u=g$. Hence
\begin{equation}
E_{\rm app}=E_L+g\,(E-E_L)=gE+(1-g)E_L .
\end{equation}
The law is now not separable, and none of the three cures is exact as it stands. The growth exponent at constant temperature is still $g$, so dividing $E_{\rm app}$ by it gives $E+E_L(1-g)/g$ instead of $E$. For $E_L=0.1$ eV this is 2.10 eV at 1200 K, and the linearized plot with $L$ held at 2 nm has the same local slope there, apart from the sign. If $L(T)$ is known, \eqref{eq:int} shows what to plot instead: $\ln[L(e^{x/L}-1)]=\ln(At)$, whose slope against $\beta$ is again $-E$. The time to fixed thickness has an error of the same form. From $t_X=(L/A)(e^{z}-1)$ with $z=X/L$ and $dz/d\beta=zE_L$,
\begin{align}
\frac{d\ln t_X}{d\beta}
&=-E_L+E+\frac{e^{z}}{e^{z}-1}\,zE_L\nonumber\\
&=E+E_L\left(\frac{z}{1-e^{-z}}-1\right)
=E+E_L\,\frac{1-g}{g},
\end{align}
where $g$ is taken at thickness $X$. For $E_L=0.1$ eV and $X=3$ nm at 1200 K this is 2.09 eV. The error is modest in this case, but it grows with $X/L$, because $g$ falls. Repeating the analysis at several values of $X$ gives a warning: for a separable law and isothermal runs from the same starting thickness, the slope does not depend on $X$. A dependence on $X$ shows that one of these conditions fails, but not which one.

\subsection*{How this compares with real oxidation}

Your parameters are round values that give films of a few nanometres in about a minute, the scale of rapid thermal dry oxidation near atmospheric pressure. They are not fitted to measurements, so the thickness at a given temperature should not be read as a prediction for a real wafer. An exponential term is also used as an addition to linear--parabolic growth in furnaces, with a decay length of roughly several nanometres; your 2 nm describes the total rate and should not be carried over to that use. A larger $L$ at the same thickness means a larger $g$ and a smaller underestimate. Real runs also break several assumptions. Taken one at a time, with assumed sizes, these effects give the following values of $E_{\rm app}$:

\begin{center}
\begin{tabular}{lcc}
 & 1200 K (eV) & 1250 K (eV)\\
Basic law & 0.994 & 0.790\\
Linear-growth tail & 1.028 & 0.859\\
Initial oxide, 0.5 nm & 0.909 & 0.758\\
$E_L=0.1$ eV & 1.044 & 0.859\\
Ramps of 50 K/s & 0.987 & 0.784\\
Wafer 5 K too hot & 0.963 & 0.767
\end{tabular}
\end{center}

The tail is a thickness-independent rate of roughly 0.25 nm/min at 1200 K with a barrier of 2.0 eV, added to \eqref{eq:law}. It thickens the 1250 K film from 4.54 to 4.84 nm, so the purely exponential law is losing accuracy there. The ramps run from 800 K to the growth temperature and back. In the last row each wafer is 5 K hotter than the temperature used in the plot. The largest shift in the table is below 0.1 eV, while the gap to the true barrier is more than 0.9 eV in every row. At these two temperatures, and for effects of these sizes, the self-limiting growth itself remains the main cause of the low slope. This does not carry over to the thinnest film. At 1100 K an initial oxide of 0.5 nm lowers $E_{\rm app}$ from 1.56 to 1.03 eV, by the formula given above for a start from $x_0$. That loss of 0.53 eV exceeds the 0.44 eV that self-limitation alone removes there, so for a thin film grown on an initial oxide, the slope at fixed time cannot be corrected with \eqref{eq:main}, which assumes a bare surface. The linearized plot makes the same assumption, whereas the first two cures require only that the initial thickness be the same for all samples.

The corrections have limits of their own. Ramps add growth that the hold time does not count, which matters most for short holds. With the ramps above and only the hold time counted, a fit of the times to fixed thickness at your four temperatures gives about 2.1 eV for $X=3$ nm and 2.2 eV for $X=2$ nm. Even when the assumptions hold, what these methods recover is the activation energy of $A$. It is the barrier of the interface reaction only if nothing else in $A$, such as the oxidant concentration in the oxide, varies appreciably with temperature. Your model assumes this by construction; thickness data alone cannot establish it. The numerical output below lists most of the values used here.

\section*{Table of computed values}
\begin{verbatim}
barrier E = 2.00 eV, decay length L = 2.00 nm
initial rate A at 1200 K = 8.00 nm/min
fixed growth time = 1.00 min
T (K), 1/kT (1/eV), A (nm/min), x (nm), g = n, E_app (eV):
  1100  10.550  1.379  1.049  0.7782  1.556
  1150  10.091  3.451  2.005  0.6314  1.263
  1200  9.670  8.000  3.219  0.4971  0.994
  1250  9.284  17.341  4.538  0.3951  0.790
straight-line fit to ln x: 1.159 eV
squared correlation of that fit: 0.9898
slope without self-limitation: 2.000 eV
slope for nearly parabolic growth: 1.008 eV
slope of rate at fixed time, 1200 K: 0.400 eV
time to reach 3.0 nm (min), by temperature:
  1100 K: 5.050 min
  1150 K: 2.018 min
  1200 K: 0.870 min
  1250 K: 0.402 min
barrier from times to fixed thickness: 2.000 eV
barrier from ln(exp(x/L)-1): 2.000 eV
slope of ln x between 1150 and 1250 K: 1.012 eV
x at 1200 K after 0.80 min: 2.870 nm
x at 1200 K after 1.25 min: 3.584 nm
growth exponent from these two times: 0.4974
barrier from slope / exponent: 2.034 eV
initial rate at 1000 K, true E: 0.167 nm/min
initial rate at 1000 K, fitted slope: 0.851 nm/min
overestimate of that rate: factor 5.09
tail at 1200 K = 0.25 nm/min, tail barrier = 2.00 eV
initial oxide = 0.50 nm, E_L = 0.10 eV
ramps = 50 K/s from and to 800 K
effect: x (nm), E_app (eV) at 1200 K; the same at 1250 K:
  basic law: 3.219, 0.994; 4.538, 0.790
  linear tail: 3.371, 1.028; 4.844, 0.859
  initial oxide: 3.329, 0.909; 4.596, 0.758
  L(T): 3.219, 1.044; 4.645, 0.859
  ramps: 3.278, 0.987; 4.610, 0.784
  5 K offset: 3.348, 0.963; 4.671, 0.767
time-to-3-nm slope with L(T), 1200 K: 2.093 eV
SiO2 formula-unit layer: 0.357 nm
layers in the 1100 K film: 2.9
\end{verbatim}
